# Change in the vibrational density of states at a substitutional defect

## Conventions

A harmonic crystal of $N$ atoms has clamped boundaries, so that every normal frequency is positive. Its $3N$ displacements have the diagonal mass matrix $\mathbf M$ and the positive definite force-constant matrix $\Phi$. With

$$L_0(\omega)=\mathbf M\omega^2-\Phi ,\qquad G_0=L_0^{-1},$$

the normal frequencies are the positive zeros of $\det L_0$. A substitutional defect keeps the number of atoms and changes the matrices to $\mathbf M+\delta\mathbf M$ and $\Phi+\delta\Phi$, again positive definite. Then

$$L=L_0-\delta L,\qquad \delta L=\delta\Phi-\omega^2\,\delta\mathbf M,\qquad D(\omega)=\det\left[1-G_0\,\delta L\right].$$

The change $\delta L$ acts on a fixed, finite set of displacements, so $D$ is a determinant of that finite size. The symbol $\omega+i0$ means that $\omega$ approaches the real axis from above, after $N\to\infty$ where a bulk spectrum is meant. Densities are smoothed over the level spacing in that limit, and $\Delta g$ is counted per defect.

For a mass defect, $\delta\Phi=0$ and one atom of mass $M$ becomes one of mass $M'$, with

$$\mu=\frac{M'-M}{M}.$$

The host then consists of equal atoms on equivalent sites of cubic or tetrahedral symmetry. Its density of states per atom is $3\nu(\omega)$, where $\int\nu\,d\omega=1$. Heat capacities are taken at fixed volume, with fixed force constants.

## Result

**Density of states.** For $\omega>0$,

$$\Delta g(\omega)=-\frac1\pi\,\mathrm{Im}\,\frac{d}{d\omega}\ln D(\omega+i0).$$

With the total phase shift $\delta_{\rm tot}=-\arg D(\omega+i0)$, taken continuously from zero at $\omega=0$, this reads $\Delta g=\delta_{\rm tot}'/\pi$.

**Conservation of states.** The contributions of the band and of bound modes satisfy

$$\int_0^\infty\Delta g\,d\omega=0 .$$

**Free energy.**

$$\Delta F=\int_0^\infty\Delta g(\omega)\,k_BT\ln\left[2\sinh\frac{\hbar\omega}{2k_BT}\right]d\omega .$$

**Low temperature.** Let a site fraction $c$ carry mass defects whose contributions add, and let $\nu=a\omega^2$ to leading order at low frequency. Then

$$\frac{\Delta C}{C}\to\frac32\,c\,\frac{M'-M}{M}\qquad(T\to0).$$

## Host response used for the mass defect

By site symmetry, the block of $G_0$ at the defect site is a multiple of the unit matrix. By equivalence of the sites, its spectrum is the average over all modes:

$$M(G_0)_{00}=\hat g(\omega)\,\mathbf 1,\qquad \hat g(\omega)=\int_0^\infty\frac{\nu(\omega')\,d\omega'}{\omega^2-\omega'^2}.$$

Just above the real axis, $\mathrm{Im}\,\hat g=-\pi\nu(\omega)/(2\omega)$. As $\omega\to0$, $\hat g$ stays finite because $\nu/\omega'^2$ is integrable, and therefore $\omega^2\hat g\to0$.

## First derivation: factorised determinants

**Density of states.** Since $L=L_0(1-G_0\delta L)$, the determinants obey $D=\det L/\det L_0$. Each is a polynomial in $\omega^2$ whose zeros are squared normal frequencies. With $\omega_s$ for the host and $\omega_s'$ for the crystal with the defect,

$$D(\omega)=\frac{\det(\mathbf M+\delta\mathbf M)}{\det\mathbf M}\prod_{s=1}^{3N}\frac{\omega^2-\omega_s'^2}{\omega^2-\omega_s^2}.$$

The logarithmic derivative is

$$\frac{d\ln D}{d\omega}=\sum_s\left[\frac{1}{\omega-\omega_s'}+\frac{1}{\omega+\omega_s'}-\frac{1}{\omega-\omega_s}-\frac{1}{\omega+\omega_s}\right].$$

For $\omega>0$ the terms with plus signs in their denominators are real on the axis. The others follow from $\mathrm{Im}\,(\omega-\omega_s+i0)^{-1}=-\pi\delta(\omega-\omega_s)$. Hence

$$-\frac1\pi\,\mathrm{Im}\,\frac{d\ln D}{d\omega}=\sum_s\left[\delta(\omega-\omega_s')-\delta(\omega-\omega_s)\right]=\Delta g(\omega).$$

**Conservation.** Choose $\Omega$ above all frequencies of both crystals. The integral of $\Delta g$ from 0 to $\Omega$ is $3N-3N=0$. With force constants of bounded range and strength, one $\Omega$ serves for every $N$, so the equality survives the bulk limit. A simple zero of $D$ outside the host band contributes $+1$ to the integral, and the band supplies the compensating amount.

**Free energy.** An oscillator of frequency $\omega$ has the partition function $[2\sinh(\hbar\omega/2k_BT)]^{-1}$ and hence the free energy

$$f(\omega)=k_BT\ln\left[2\sinh\frac{\hbar\omega}{2k_BT}\right].$$

Thus $\Delta F=\sum_s[f(\omega_s')-f(\omega_s)]=\int\Delta g\,f\,d\omega$.

**Low temperature.** For the mass defect $\delta L=-\mu M\omega^2$ on three displacements, so

$$D=d^3,\qquad d=1+\mu\,\omega^2\hat g(\omega).$$

At low frequency $d\to1$, and the leading phase is

$$\arg D=3\mu\omega^2\,\mathrm{Im}\,\hat g=-\frac{3\pi}{2}\,\mu\,\omega\,\nu(\omega).$$

With $\nu=a\omega^2$, and with an expansion that may be differentiated term by term,

$$\Delta g=\frac32\,\mu\,\frac{d}{d\omega}(a\omega^3)=\frac92\,\mu a\omega^2 .$$

The host has $3a\omega^2$ per atom, so the ratio of the densities tends to $3\mu/2$.

The heat capacity of one oscillator is

$$-T\frac{\partial^2f}{\partial T^2}=k_B\,h(y),\qquad h(y)=\frac{(y/2)^2}{\sinh^2(y/2)},\qquad y=\frac{\hbar\omega}{k_BT}.$$

At fixed $y$ the frequency tends to zero with $T$, and $h$ decays exponentially at large $y$. Both heat capacities are therefore governed by the quadratic parts of their densities, and their ratio per defect tends to $3\mu/2$. Multiplication by $c$ gives the stated law.

## Second derivation: flow of the levels

**Motion of one level.** Connect the two crystals by

$$\mathbf M_\lambda=\mathbf M+\lambda\,\delta\mathbf M,\qquad \Phi_\lambda=\Phi+\lambda\,\delta\Phi,\qquad 0\le\lambda\le1 .$$

Both matrices stay positive definite, being weighted means of positive definite end points. The modes obey $\Phi_\lambda e_s=\omega_s^2\mathbf M_\lambda e_s$ with $e_s^\dagger\mathbf M_\lambda e_s=1$. Differentiate the first equation with respect to $\lambda$ and multiply by $e_s^\dagger$ from the left. The terms with $\partial_\lambda e_s$ cancel, which leaves

$$\frac{d\omega_s^2}{d\lambda}=e_s^\dagger\left(\delta\Phi-\omega_s^2\,\delta\mathbf M\right)e_s=e_s^\dagger\,\delta L(\omega_s)\,e_s .$$

Within a degenerate level, the modes are chosen to diagonalise $\delta L(\omega_s)$.

**Continuity equation.** The density $g_\lambda=\sum_s\delta(\omega-\omega_s)$ changes because its levels move:

$$\partial_\lambda g_\lambda=-\partial_\omega J_\lambda,\qquad J_\lambda(\omega)=\sum_s\frac{d\omega_s}{d\lambda}\,\delta(\omega-\omega_s).$$

**Conservation.** The flux $J_\lambda$ vanishes below the lowest level and above the highest. Integration over $\omega$ gives $\partial_\lambda\int g_\lambda\,d\omega=0$, and integration over $\lambda$ gives $\int\Delta g\,d\omega=0$. A level that leaves the band stays in this count as a bound mode.

**Density of states.** The Green function at coupling $\lambda$ is

$$G_\lambda=(L_0-\lambda\,\delta L)^{-1}=\sum_s\frac{e_se_s^\dagger}{\omega^2-\omega_s^2}.$$

For $\omega>0$ its poles give $\mathrm{Im}\,(\omega^2-\omega_s^2)^{-1}=-\pi\,\delta(\omega-\omega_s)/(2\omega_s)$ just above the axis. Since $d\omega_s/d\lambda=e_s^\dagger\delta L(\omega_s)e_s/(2\omega_s)$,

$$J_\lambda(\omega)=-\frac1\pi\,\mathrm{Im}\,\mathrm{tr}\left[\delta L\,G_\lambda(\omega+i0)\right].$$

Jacobi's formula for the derivative of a determinant gives

$$\mathrm{tr}\left[\delta L\,G_\lambda\right]=-\partial_\lambda\ln\det(L_0-\lambda\,\delta L)=-\partial_\lambda\ln D_\lambda,\qquad D_\lambda=\det[1-\lambda G_0\,\delta L].$$

Therefore $\partial_\lambda g_\lambda=-(1/\pi)\,\partial_\omega\,\mathrm{Im}\,\partial_\lambda\ln D_\lambda$. Integration from $D_0=1$ to $D_1=D$ yields the stated $\Delta g$.

**Free energy.** As the levels move, the free energy changes at the rate

$$\frac{dF}{d\lambda}=\sum_s f'(\omega_s)\frac{d\omega_s}{d\lambda}=\int J_\lambda f'\,d\omega=\int f\,\partial_\lambda g_\lambda\,d\omega .$$

The last step is an integration by parts in which $J_\lambda$ vanishes at both ends. Integration over $\lambda$ gives $\Delta F=\int\Delta g\,f\,d\omega$.

**Low temperature.** With the added mass $\lambda\mu M$, the defect atom responds to an applied force as a host atom that also feels the inertial force $\lambda\mu M\omega^2u=-\lambda\,\delta L\,u$. Newton's law then reads $L_0u=-\text{force}+\lambda\,\delta L\,u$, so that $u=-G_\lambda\,\text{force}$ with $G_\lambda=G_0+\lambda G_0\,\delta L\,G_\lambda$. At the defect site this gives $M(G_\lambda)_{00}=\hat g_\lambda\,\mathbf 1$ with

$$\hat g_\lambda=\frac{\hat g}{1+\lambda\mu\omega^2\hat g},$$

whose denominator tends to 1 as $\omega\to0$. The flux becomes

$$J_\lambda=\frac{3\mu\omega^2}{\pi}\,\mathrm{Im}\,\hat g_\lambda\to-\frac32\,\mu\,\omega\,\nu(\omega).$$

For a heavier atom the levels flow downwards. The limiting flux does not depend on $\lambda$, so with $\nu=a\omega^2$ the accumulated change is $\Delta g=(9/2)\mu a\omega^2$, against $3a\omega^2$ per host atom.

Both densities are proportional to $\omega^2$. Two differentiations of $\int g f\,d\omega$ with respect to $T$ give heat capacities proportional to $T^3$ with the same integral over $y=\hbar\omega/k_BT$. This integral cancels in the ratio, which is $3\mu/2$ per defect and $3c\mu/2$ for a site fraction $c$.

## What each route assumes

| Premise | Factorised determinants | Flow of the levels |
|---|---|---|
| Harmonic forces and stable end points | yes | yes |
| Equal number of displacements before and after | equal number of factors in $D$ | the path creates and removes no level |
| Path between the two crystals | not used | linear path in masses and force constants |
| Origin of $\Delta g$ | zeros and poles of $D$ | velocities of the levels |
| Low-temperature law | small phase of $d^3$ | limiting flux of levels |

For the low-temperature law both routes also assume unchanged force constants, equivalent host sites of cubic or tetrahedral symmetry, a density proportional to $\omega^2$ at low frequency with an expansion that may be differentiated, and additive defects. The bulk limit is taken before $T\to0$.

## Heavy donor in a semiconductor: the resonance

**Model.** Take a model host with the atomic mass of silicon, 28.0855 amu, and a substitutional atom with the mass of bismuth, 208.98 amu. Unchanged force constants are assumed. The host spectrum is also assumed:

$$\nu(\omega)\,d\omega=\frac{16}{\pi}\,x^2\sqrt{1-x^2}\,dx,\qquad x=\frac{\omega}{\omega_m},\qquad 0<x<1,$$

with an assumed band edge $\hbar\omega_m=$ 60 meV. The masses give $\mu=$ 6.44.

**Phase shift.** In the variable $x^2$ this spectrum is a semicircle, and its response inside the band is

$$\omega_m^2\,\hat g=8x^2-4-8i\,x\sqrt{1-x^2}.$$

Consequently

$$\mathrm{Re}\,d=1-4\mu x^2+8\mu x^4,\qquad \mathrm{Im}\,d=-8\mu x^3\sqrt{1-x^2}.$$

Each of the three polarisations has the phase shift $\delta=-\arg d$, given for $\mu>0$ by

$$\delta=\frac\pi2-\arctan\frac{\mathrm{Re}\,d}{|\mathrm{Im}\,d|},\qquad \Delta g=\frac3\pi\frac{d\delta}{d\omega}.$$

It starts at zero, stays between 0 and $\pi$ in the band, and returns to zero at the band edge, where $d=1+4\mu>0$. Above the band $\hat g>0$ and hence $d>0$, so the heavy atom has no bound mode.

**Resonance.** For $\mu>2$ the lower zero of $\mathrm{Re}\,d$ lies at

$$x_r^2=\frac14\left(1-\sqrt{1-\frac2\mu}\right).$$

Here $\hbar\omega_r=$ 12.4 meV, and $\delta$ rises through $\pi/2$. The ratio $\Delta g/(3\nu)$ equals 30.1 at this frequency, against $3\mu/2=$ 9.66 at low frequency.

**Excess heat capacity.** Integration by parts gives the contribution of one defect:

$$\Delta C_d=-\frac{3k_B}{\pi}\int_0^{\omega_m}\delta(\omega)\,\frac{d}{d\omega}h\!\left(\frac{\hbar\omega}{k_BT}\right)d\omega .$$

It is positive at every $T>0$, because $\delta>0$ inside the band and $h$ decreases with frequency. The host value per atom is $C_0=3k_B\int\nu h\,d\omega$.

| $T$ (K) | $\Delta C_d/k_B$ | $\Delta C_d/C_0$ |
|---|---|---|
| 10 | 0.0157 | 13.4 |
| 20 | 0.205 | 22.1 |
| 40 | 0.945 | 13.2 |
| 80 | 1.49 | 3.23 |
| 160 | 1.09 | 0.708 |

By continuity, $\Delta C_d$ has a maximum between 40 K and 160 K, since its value at 80 K exceeds both end values. In the same way, the relative excess $\Delta C_d/C_0$ has a maximum between 10 K and 40 K.

The relative excess is an average of $\Delta g/(3\nu)$ with the positive weight $\nu h$. It can exceed $3\mu/2$ through frequencies at which the ratio of densities does so, and $\omega_r$ is one of them. For a site fraction of 0.1 %, $\Delta C/C$ tends to 0.966 % as $T\to0$ and equals 2.21 % at 20 K.

**Bound modes of a light atom.** For $\mu=-\varepsilon$ with $1/4<\varepsilon<1$, the same host gives $\mathrm{Im}\,d>0$ in the band and $d=1-4\varepsilon<0$ at its edge. The argument of $d$ climbs from 0 to $\pi$, so the band loses three states. Above the band, $d$ vanishes at

$$\frac{\omega_b^2}{\omega_m^2}=\frac{1}{4\sqrt\varepsilon\,(1-\sqrt\varepsilon)},$$

a threefold bound mode that restores the three states. With the mass of carbon, 12.011 amu, in this model, $\omega_b/\omega_m=$ 1.17.